# Shallow and deep minima of a defect state from a scaling energy: a numerical check

```python
"""
Result under test: E(x) = T x^2 - C x - S x^3 on 0 < x <= 1 has both an
interior (shallow) and an end-point (deep) minimum if and only if
    s > 1/3  and  2 - 3 s < c < 1/(3 s),   c = C/T, s = S/T,
and the deep one is lower if also c > (1 - s)(1 + 3 s)/(4 s).
x: inverse radius of an exponential state divided by its lattice cutoff.
T, C, S: kinetic, Coulomb and short-range energies at the cutoff.
S = U + R, with U a fixed defect attraction and R lattice relaxation.
A lattice functional without a trial form tests that relaxation keeps a broad
and a compact minimum at the defect apart, and that a fixed potential of the
same total strength does not. These are not its only minima: every cell carries
the same R, so a state can also be trapped on another cell.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10
KB = const.k / const.e

# Host values are rough; short-range strengths are chosen.
mass, eps, gap, cell_volume = 0.30, 10.0, 3.2, 176.0
U, R, spring = 0.05, 2.8, 10.0
S = U + R
alpha_c = (8 * np.pi / cell_volume) ** (1 / 3)
T = HB2_2M * alpha_c**2 / mass
C = E2 * alpha_c / eps
s, c = S / T, C / T


def energy(x):
    return T * x**2 - C * x - S * x**3


# Scaling integrals from their definitions.
for x in (0.23, 0.71, 1.0):
    a = x * alpha_c

    def psi(r):
        return np.sqrt(a**3 / np.pi) * np.exp(-a * r)

    def slope(r):
        return (psi(r + 1e-4) - psi(r - 1e-4)) / 2e-4

    def volume_integral(f, end):
        return quad(lambda r: 4 * np.pi * r * r * f(r), 0, end, limit=200)[0]

    far = 25 / a
    kinetic = HB2_2M / mass * volume_integral(lambda r: slope(r)**2, far)
    coulomb = E2 / eps * quad(lambda r: 4*np.pi*r*psi(r)**2, 0, far)[0]
    relax = R * cell_volume * volume_integral(lambda r: psi(r)**4, far)
    well_radius = 0.01
    contact_strength = U * np.pi / alpha_c**3
    depth = contact_strength / (4 * np.pi * well_radius**3 / 3)
    contact = depth * volume_integral(lambda r: psi(r)**2, well_radius)
    assert abs(volume_integral(lambda r: psi(r)**2, far) - 1) < 1e-6
    assert abs(kinetic / (T * x**2) - 1) < 1e-5
    assert abs(coulomb / (C * x) - 1) < 1e-6
    assert abs(relax / (R * x**3) - 1) < 1e-6
    # The finite radius of the narrow well costs about one per cent.
    assert abs(contact / (U * x**3) - 1) < 0.02

# Count minima on a grid; points too near a boundary for the grid are skipped.
grid = np.linspace(0, 1, 4001)
n_scan = n_both = n_deep_lower = 0
for ss, cc in zip(rng.uniform(0.02, 1.6, 3000), rng.uniform(0.01, 1.3, 3000)):
    crossing = (1 - ss) * (1 + 3 * ss) / (4 * ss)
    if min(abs(3*ss*cc - 1), abs(cc - 2 + 3*ss), abs(cc - crossing)) < 0.005:
        continue
    e = grid**2 - cc * grid - ss * grid**3
    inner = np.where((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:]))[0] + 1
    both = len(inner) == 1 and e[-1] < e[-2]
    predicted = ss > 1/3 and 2 - 3*ss < cc < 1/(3*ss)
    assert both == predicted
    n_scan += 1
    if both:
        n_both += 1
        deep_lower = e[-1] < e[inner[0]]
        assert deep_lower == (cc > crossing)
        n_deep_lower += int(deep_lower)
assert n_both > 100 and 0 < n_deep_lower < n_both

# Stationary points of the example, by formula and by search.
root = np.sqrt(1 - 3 * s * c)
x_min, x_max = (1 - root) / (3 * s), (1 + root) / (3 * s)
middle = T / (3 * S)
found_min = minimize_scalar(energy, bounds=(0, middle), method="bounded",
                            options={"xatol": 1e-9}).x
found_max = minimize_scalar(lambda x: -energy(x), bounds=(middle, 1),
                            method="bounded", options={"xatol": 1e-9}).x
assert abs(found_min - x_min) < 1e-5 and abs(found_max - x_max) < 1e-5
E_shallow, E_top, E_deep = energy(x_min), energy(x_max), energy(1.0)


def window(m):
    t = HB2_2M * alpha_c**2 / m
    q = C / t
    equal = t * (1 - 2*q + np.sqrt((1 - 2*q)**2 + 3)) / 3
    return t, max(t / 3, (2*t - C) / 3), equal, t**2 / (3 * C)


_, S_low, S_equal, S_high = window(mass)
e_equal = T * grid**2 - C * grid - S_equal * grid**3
assert abs(e_equal[:2000].min() - e_equal[-1]) < 1e-5

# Full functional on a simple cubic lattice of cutoff cells, open boundary.
half = 10
n_side = 2 * half + 1
a_cell = cell_volume ** (1 / 3)
kappa = E2 / (eps * a_cell)
line = diags([-np.ones(n_side-1), 2*np.ones(n_side), -np.ones(n_side-1)],
             [-1, 0, 1])
one = identity(n_side)
stencil = (kron(kron(line, one), one) + kron(kron(one, line), one)
           + kron(kron(one, one), line)).tocsr()
axis = np.arange(-half, half + 1)
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
dist = np.sqrt(X**2 + Y**2 + Z**2).ravel().astype(float)
center = int(np.argmin(dist))
# Mean of 1/r over a unit cube about its centre, reduced to one face.
mean_inverse = 1.5 * dblquad(lambda y, x: 1/np.sqrt(x*x + y*y + 0.25),
                            -0.5, 0.5, -0.5, 0.5)[0]
inverse = np.where(dist > 0, 1 / np.maximum(dist, 1), mean_inverse)
noise = 1 + 0.3 * rng.uniform(-1, 1, dist.size)


def hopping(m):
    return HB2_2M / m / a_cell**2


def relax_state(broad, fixed, relaxation, m):
    """Descend the energy at fixed norm; return state, energy, residual."""
    j = hopping(m)
    decay = kappa / (2 * j) if broad else 3.0
    v = np.exp(-dist * decay) * noise
    v /= np.linalg.norm(v)
    potential = -kappa * inverse
    potential[center] -= fixed
    for _ in range(3500):
        hv = j * (stencil @ v) + (potential - 2 * relaxation * v**2) * v
        v = v - 0.06 / j * (hv - (v @ hv) * v)
        v /= np.linalg.norm(v)
    linear = j * (stencil @ v) + potential * v
    hv = linear - 2 * relaxation * v**3
    residual = np.linalg.norm(hv - (v @ hv) * v)
    return v, v @ linear - relaxation * np.sum(v**4), residual


# A one-cell lattice state costs 6J, not T: keep the ratios U/T and R/T.
J = hopping(mass)
reduction = 6 * J / T
U_lat, R_lat = U * reduction, R * reduction
v_sh, L_shallow, res1 = relax_state(True, U_lat, R_lat, mass)
v_dp, L_deep, res2 = relax_state(False, U_lat, R_lat, mass)
v_f1, L_fixed1, res3 = relax_state(True, U_lat + R_lat, 0.0, mass)
v_f2, L_fixed2, res4 = relax_state(False, U_lat + R_lat, 0.0, mass)
n_sh, n_dp = v_sh[center]**2, v_dp[center]**2
assert max(res1, res2, res3, res4) < 1e-5, (res1, res2, res3, res4)
assert n_sh < 0.1, f"broad start ends with central occupation {n_sh}"
assert n_dp > 0.6, f"compact start ends with central occupation {n_dp}"
assert L_deep < L_shallow - 0.1 and L_shallow < 0, (L_deep, L_shallow)
assert abs(L_fixed1 - L_fixed2) < 1e-7 and abs(v_f1 @ v_f2) > 1 - 1e-7

# Broad starts at unreduced strength: reported, whatever the outcome.
reported = []
for m, u, r in ((mass, U, R), (0.35, 0.1, 2.3)):
    v, e_end, res = relax_state(True, u, r, m)
    reported.append((m, u, r, v[center]**2, e_end, res))

# Eliminate explicit lattice coordinates by direct minimization.
force = np.sqrt(2 * spring * R_lat)
density = v_dp[np.argsort(dist)[:27]]**2


def lattice_energy(q):
    return np.sum(0.5 * spring * q**2 - force * q * density)


best = minimize(lattice_energy, np.zeros(27), method="BFGS")
assert abs(best.fun + R_lat * np.sum(density**2)) < 1e-5
strain = R_lat * np.sum(v_dp**4)
assert abs(0.5 * spring * np.sum(best.x**2) - strain) < 1e-3

# Electron level with the deep state's lattice held fixed.
frozen = -kappa * inverse - 2 * R_lat * v_dp**2
frozen[center] -= U_lat
level = eigsh(J * stencil + diags(frozen), k=1, which="SA",
              v0=np.ones(dist.size), return_eigenvectors=False)[0]
assert abs(level - (L_deep - strain)) < 1e-5

# Rough sizes of further effects. The barrier is that of the scaling curve; the
# lattice functional has a much lower one, about 0.05 eV at the reduced
# strengths, which makes the shallow state far shorter-lived at 77 K.
barrier = E_top - E_shallow
attempt = 1e13
radius = 1 / (x_min * alpha_c)
life_300 = np.exp(barrier / (KB * 300)) / attempt
life_77 = np.exp(barrier / (KB * 77)) / attempt
hold_temperature = barrier / (KB * np.log(attempt))
tunnel_temperature = const.hbar * attempt / const.k
field = -E_shallow / radius * 100
overlap_density = (0.25 / (radius * 1e-8))**3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("effective mass (rough)", mass, "m_e")
show("relative permittivity (rough)", eps)
show("band gap (rough)", gap, "eV")
show("cutoff volume", cell_volume, "A^3")
show("cutoff inverse radius", alpha_c, "1/A")
show("T", T, "eV")
show("C", C, "eV")
show("U (chosen)", U, "eV")
show("R (chosen)", R, "eV")
show("S = U + R", S, "eV")
print(f"c = C/T: {c:.4f}; s = S/T: {s:.4f}")
print(f"coexistence bounds on c: {2-3*s:.4f} to {1/(3*s):.4f}")
show("crossing value of c", (1-s)*(1+3*s)/(4*s))
print(f"S window: {S_low:.3f} to {S_high:.3f} eV")
show("S at equal minima", S_equal, "eV")
print(f"x at shallow minimum: {x_min:.4f}; at barrier: {x_max:.4f}")
show("shallow radius 1/alpha", radius, "A")
show("deep radius 1/alpha", 1 / alpha_c, "A")
show("hydrogenic energy without S", -C**2 / (4*T), "eV")
show("shallow energy", E_shallow, "eV")
show("barrier-top energy", E_top, "eV")
show("deep energy", E_deep, "eV")
show("barrier from shallow side", barrier, "eV")
show("barrier from deep side", E_top - E_deep, "eV")
show("deep thermal removal energy", -E_deep, "eV")
show("deep frozen-lattice removal energy", R - E_deep, "eV")
print(f"scan: {n_scan} points, {n_both} with both minima, "
      f"{n_deep_lower} deep lower")
show("lattice model: cell edge", a_cell, "A")
show("lattice model: hopping J", J, "eV")
show("lattice model: one-cell kinetic energy 6J", 6*J, "eV")
print(f"lattice model: strengths times {reduction:.4f}: "
      f"U {U_lat:.4f} eV, R {R_lat:.4f} eV")
show("lattice model: shallow energy", L_shallow, "eV")
show("lattice model: deep energy", L_deep, "eV")
show("lattice model: shallow central occupation", n_sh)
show("lattice model: deep central occupation", n_dp)
show("lattice model: deep frozen removal energy", -level, "eV")
print(f"fixed potential only, broad start: {L_fixed1:.6f} eV")
print(f"fixed potential only, compact start: {L_fixed2:.6f} eV")
for m, u, r, n0, e_end, res in reported:
    print(f"unreduced, broad start, mass {m:.2f}, U {u:.2f}, R {r:.2f} eV: "
          f"occupation {n0:.4f}, energy {e_end:.4f} eV, residual {res:.0e} eV")
show("spring constant (chosen)", spring, "eV/A^2")
show("displacement for one full cell", np.sqrt(2 * R / spring), "A")
for m in (0.35, 0.40):
    t, low, equal, high = window(m)
    print(f"mass {m:.2f}: S window {low:.3f} to {high:.3f} eV, "
          f"equal at {equal:.3f} eV, deep energy {t-C-S:.3f} eV")
show("deep shift if permittivity halves at cutoff", -C, "eV")
show("gap minus scaling frozen removal energy", gap - (R-E_deep), "eV")
show("gap minus lattice frozen removal energy", gap + level, "eV")
show("attempt rate (chosen)", attempt, "1/s")
show("transfer time over scaling-curve barrier at 300 K", life_300, "s", 2)
show("transfer time over scaling-curve barrier at 77 K", life_77, "s", 2)
show("temperature for 1 s over scaling-curve barrier", hold_temperature, "K", 3)
show("tunnelling crossover, hbar*(2 pi*rate)/(2 pi k)",
     tunnel_temperature, "K", 3)
show("shallow binding energy over radius (ionizing field is far lower)", field, "MV/cm", 2)
show("donor density scale for overlap", overlap_density, "cm^-3", 2)
print("done: every assertion held")
```

Output:

```
effective mass (rough): 0.3 m_e
relative permittivity (rough): 10
band gap (rough): 3.2 eV
cutoff volume: 176 A^3
cutoff inverse radius: 0.5227 1/A
T: 3.47 eV
C: 0.7527 eV
U (chosen): 0.05 eV
R (chosen): 2.8 eV
S = U + R: 2.85 eV
c = C/T: 0.2169; s = S/T: 0.8214
coexistence bounds on c: -0.4642 to 0.4058
crossing value of c: 0.1883
S window: 2.062 to 5.332 eV
S at equal minima: 2.762 eV
x at shallow minimum: 0.1289; at barrier: 0.6827
shallow radius 1/alpha: 14.84 A
deep radius 1/alpha: 1.913 A
hydrogenic energy without S: -0.04082 eV
shallow energy: -0.04547 eV
barrier-top energy: 0.1965 eV
deep energy: -0.133 eV
barrier from shallow side: 0.2419 eV
barrier from deep side: 0.3294 eV
deep thermal removal energy: 0.133 eV
deep frozen-lattice removal energy: 2.933 eV
scan: 2972 points, 544 with both minima, 394 deep lower
lattice model: cell edge: 5.604 A
lattice model: hopping J: 0.4044 eV
lattice model: one-cell kinetic energy 6J: 2.426 eV
lattice model: strengths times 0.6993: U 0.0350 eV, R 1.9580 eV
lattice model: shallow energy: -0.04385 eV
lattice model: deep energy: -0.4206 eV
lattice model: shallow central occupation: 0.0165
lattice model: deep central occupation: 0.9333
lattice model: deep frozen removal energy: 2.127 eV
fixed potential only, broad start: -0.635932 eV
fixed potential only, compact start: -0.635932 eV
unreduced, broad start, mass 0.30, U 0.05, R 2.80 eV: occupation 0.0220, energy -0.0464 eV, residual 3e-15 eV
unreduced, broad start, mass 0.35, U 0.10, R 2.30 eV: occupation 0.9685, energy -1.0789 eV, residual 9e-16 eV
spring constant (chosen): 10 eV/A^2
displacement for one full cell: 0.7483 A
mass 0.35: S window 1.732 to 3.917 eV, equal at 2.275 eV, deep energy -0.629 eV
mass 0.40: S window 1.484 to 2.999 eV, equal at 1.912 eV, deep energy -1.000 eV
deep shift if permittivity halves at cutoff: -0.7527 eV
gap minus scaling frozen removal energy: 0.267 eV
gap minus lattice frozen removal energy: 1.073 eV
attempt rate (chosen): 1e+13 1/s
transfer time over scaling-curve barrier at 300 K: 1.2e-09 s
transfer time over scaling-curve barrier at 77 K: 6.8e+02 s
temperature for 1 s over scaling-curve barrier: 93.8 K
tunnelling crossover, hbar*(2 pi*rate)/(2 pi k): 76.4 K
shallow binding energy over radius (ionizing field is far lower): 0.31 MV/cm
donor density scale for overlap: 4.8e+18 cm^-3
done: every assertion held
```
